# Closed orbits in a strong magnetic field: a model with two drift velocities

## 1. Conventions and statement

- $\mathbf B=B\hat{\mathbf z}$ with $B>0$, $e>0$, and $\mathbf E$ in the $xy$ plane. The plane normal to $\mathbf B$ is a mirror plane of the crystal, so the in-plane $2\times2$ tensors can be inverted on their own.
- $J_i=\sum_j\sigma_{ij}E_j$, $\rho=\sigma^{-1}$, $R_H=\rho_{yx}/B$. A positive $R_H$ means hole-like.
- $n_e$ and $n_h$ are the densities enclosed by the electron and hole pockets of the Fermi surface.
- Transport is semiclassical: the Boltzmann equation holds and orbital quantisation is left out.

**Lifshitz–Azbel–Kaganov theorem, closed orbits.** Let every orbit be closed and let $\omega_c\tau\gg1$ on each. Let the linear collision operator be independent of $B$, conserve carriers and damp a common drift of all pockets. Then, to leading order in $1/B$,

$$\sigma_{xy}=\frac{e(n_h-n_e)}{B}\quad(n_h\ne n_e),\qquad \sigma_{xx}\propto B^{-2}.$$

- If $n_h\neq n_e$, $\rho_{xx}$ saturates and $R_H\to 1/[e(n_h-n_e)]$.
- If $n_h=n_e$, $\rho_{xx}\propto B^2$ without saturation.

Both signs of carrier are needed to show both cases. The smallest model therefore has one electron pocket and one hole pocket, each with one drift velocity.

## 2. The model

Both pockets are isotropic in the plane and parabolic. Collisions are assumed to turn a rigid displacement of the pockets into a force linear in the drift velocities. The Boltzmann equation then reduces to a force balance for each pocket.

Write in-plane vectors as complex numbers: $w=u_x+iu_y$ for a drift velocity, $\mathcal E=E_x+iE_y$ for the field. Since $\mathbf u\times\mathbf B=B(u_y,-u_x)$, the magnetic term becomes $-iBw$. With the charge densities $a=en_e$ and $b=en_h$,

$$-a(\mathcal E-iBw_e)=\eta_ew_e+\lambda(w_e-w_h),$$
$$\;\;\,b(\mathcal E-iBw_h)=\eta_hw_h+\lambda(w_h-w_e).$$

- $\eta_e,\eta_h>0$: friction against the lattice, per volume.
- $\lambda\ge0$: friction between the pockets. It conserves their total momentum.
- For mass $m$ and relaxation time $\tau$, $\eta=nm/\tau$, so $enB/\eta=\omega_c\tau$. The mobility without mutual friction is $\mu=en/\eta$, hence $\omega_c\tau=\mu B$.

## 3. Closed solution

The current is $J_x+iJ_y=bw_h-aw_e=s\,\mathcal E$. Isotropy gives $\sigma_{xx}=\mathrm{Re}\,s$ and $\sigma_{xy}=-\mathrm{Im}\,s$. Abbreviate

$$d=b-a,\qquad G=\eta_e+\eta_h,\qquad D_0=\eta_e\eta_h+\lambda G,$$
$$A=b^2\eta_e+a^2\eta_h+\lambda d^2,\qquad K=b\eta_e-a\eta_h+\lambda d.$$

Solving the two linear equations gives

$$s=\frac{A-iabd\,B}{D_0+abB^2+iKB}.\qquad(1)$$

The resistivity follows from $1/s=\rho_{xx}+i\rho_{yx}$. The identity $A-dK=abG$ simplifies its real part:

$$\rho_{xx}=\frac{AD_0+a^2b^2G\,B^2}{A^2+a^2b^2d^2B^2},\qquad
R_H=\frac{AK+abd\,(D_0+abB^2)}{A^2+a^2b^2d^2B^2}.\qquad(2)$$

For $d\neq0$ define the crossover field $B_*=A/(ab|d|)$ and $\beta=(B/B_*)^2$. Then (2) reads

$$\rho_{xx}=\frac{\rho_0+\beta\rho_\infty}{1+\beta},\qquad R_H=\frac{R_0+\beta/d}{1+\beta},\qquad(3)$$

$$\rho_0=\frac{D_0}{A},\qquad \rho_\infty=\frac{G}{d^2},\qquad R_0=\frac{K}{A}+\frac{abd\,D_0}{A^2}.$$

Both quantities are weighted means of their weak-field and strong-field values. The step in resistivity is

$$\rho_\infty-\rho_0=\frac{(b\eta_e+a\eta_h)^2}{A\,d^2}>0,$$

so the model's magnetoresistance is positive and rises monotonically to saturation.

## 4. Strong field

Expand (1) in $1/B$:

$$s=-\frac{id}{B}+\frac{G}{B^2}+O(B^{-3}).\qquad(4)$$

Hence $\sigma_{xy}\to e(n_h-n_e)/B$ when $d\ne0$, with neither $\eta_e$, $\eta_h$ nor $\lambda$ in it. The dissipative part is $\sigma_{xx}\to G/B^2$.

**Why $\lambda$ drops out of the $B^{-2}$ term.** Multiply each force balance by the conjugate drift velocity, add, and take the real part:

$$\sigma_{xx}|\mathcal E|^2=\eta_e|w_e|^2+\eta_h|w_h|^2+\lambda|w_e-w_h|^2.$$

In a strong field both pockets drift with $w=-i\mathcal E/B$, the velocity $\mathbf E\times\mathbf B/B^2$. Their difference is of order $B^{-2}$, so mutual friction enters the dissipated power only at order $B^{-4}$. Lattice friction enters at order $B^{-2}$.

**Limit without lattice friction.** For $\eta_e=\eta_h=0$, $\lambda>0$ and $d\neq0$, (1) collapses to $s=-id/B$ at every $B>0$. Then $\sigma_{xx}=0$: a common drift is not damped. This is why the theorem needs its last premise.

## 5. Equal densities

Set $b=a$. Then $d=0$, $A=a^2G$, and (2) becomes

$$\rho_{xx}=\frac{D_0}{a^2G}+\frac{B^2}{G},\qquad R_H=\frac{\eta_e-\eta_h}{aG}.\qquad(5)$$

The quadratic law holds in this model at all fields, weak ones included. $R_H$ is independent of $B$ and compares the two frictions instead of counting carriers. In the conductivity, the $1/B$ term has vanished and

$$\sigma_{xy}=\frac{G(\eta_e-\eta_h)}{aB^3}+O(B^{-5}).$$

**Nearly equal densities.** As $b\to a$, $|d|B_*\to G$. The crossover field therefore diverges as $G/|d|$, whereas the field at which $\omega_c\tau=1$ stays finite. For the resistivity, $\omega_c\tau\gg1$ does not suffice: $B\gg B_*$ is needed too.

## 6. Numbers

Take a model metal single crystal at 4 K. Temperature enters through the mobilities. All material parameters are assumed:

- electron density $n_e=$ 10²² cm⁻³;
- mobilities without mutual friction $\mu_e=$ 3 m²/(V s) and $\mu_h=$ 2 m²/(V s);
- mutual friction $\lambda=$ 0.5 $\eta_e$;
- hole density: 1.25 × 10²² cm⁻³ in crystal U (unequal), the same as $n_e$ in crystal C (compensated), and 1.01 × 10²² cm⁻³ in crystal N (nearly compensated).

At 10 T the products $\mu B$ are 30.0 for electrons and 20.0 for holes.

**Crystal U.** From (3):

- $B_*=$ 3.70 T;
- $\rho_0=$ 0.199 nΩ m and $\rho_\infty=$ 9.57 nΩ m;
- $R_0=$ −3.63 × 10⁻¹¹ m³/C and $1/d=$ 2.50 × 10⁻⁹ m³/C.

$R_0$ is negative although holes are in the majority. The strong-field value has the sign of $n_h-n_e$, so $R_H$ changes sign as the field grows.

| $B$ (T) | U: $B\sigma_{xy}/d$ | U: $B^2\sigma_{xx}/G$ | U: $R_Hd$ | U: $\rho_{xx}$ (nΩ m) | C: $\rho_{xx}$ (nΩ m) |
|---|---|---|---|---|---|
| 1 | 0.473 | 0.758 | 0.0545 | 0.837 | 0.978 |
| 3 | 0.915 | 0.965 | 0.388 | 3.92 | 6.97 |
| 10 | 0.992 | 0.997 | 0.878 | 8.44 | 75.1 |
| 30 | 0.999 | 1.00 | 0.985 | 9.43 | 674 |

The three ratios tend to 1. At 10 T the Hall conductivity is closer to its limit than the Hall coefficient. The last two columns separate: one saturates, the other follows $B^2$.

**Crystal N.** Here $B_*=$ 83.7 T. At 10 T both products $\mu B$ exceed 10, yet the field is still below $B_*$, and $\rho_{xx}$ has not reached half of its total rise.

## 7. Comparison with the general statement

### Any friction matrix

Drop isotropy but keep one drift vector $\mathbf u_s$ per pocket, with $q_s$ now the signed charge density ($-en_e$ or $+en_h$). Let

$$q_s(\mathbf E+B\epsilon\,\mathbf u_s)=\sum_t\Gamma_{st}\mathbf u_t,\qquad \epsilon=\begin{pmatrix}0&1\\-1&0\end{pmatrix},$$

where the $2\times2$ blocks $\Gamma_{st}$ form a symmetric positive definite matrix.

- Leading order: $\mathbf u_s=\epsilon\mathbf E/B$ for every pocket.
- Next order: insert this on the right and use $\epsilon^{-1}=-\epsilon=\epsilon^{T}$.

With $\mathsf G=\sum_{st}\Gamma_{st}$ the sum over pockets gives

$$\sigma=\frac{\sum_sq_s}{B}\,\epsilon+\frac{\epsilon^{T}\mathsf G\,\epsilon}{B^2}+O(B^{-3}).\qquad(6)$$

Thus $B^2\sigma_{xx}\to\mathsf G_{yy}$ and $B^2\sigma_{yy}\to\mathsf G_{xx}$. The $1/B$ term is the same as in (4). For isotropic pockets $\mathsf G=G\,\mathbb 1$, and (6) returns (4).

### Any band shape and collision operator

Write $f=f_0+(-\partial f_0/\partial\varepsilon)\,\varphi$, with electron charge $-e$. To first order in $\mathbf E$ the Boltzmann equation is

$$\Omega\varphi+C\varphi=-e\,\mathbf E\cdot\mathbf v,\qquad \Omega=-\frac e\hbar(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}.$$

$\Omega$ is the time derivative along an orbit and is proportional to $B$. $C$ is the collision operator, symmetric and non-negative with the weight $-\partial f_0/\partial\varepsilon$.

**Step 1: leading solution.** Let $\mathbf u_0=\mathbf E\times\mathbf B/B^2$. Then $\mathbf B\times\mathbf u_0=\mathbf E$, and

$$\Omega(\hbar\mathbf k\cdot\mathbf u_0)=-e\,\mathbf v\cdot(\mathbf B\times\mathbf u_0)=-e\,\mathbf E\cdot\mathbf v.$$

So $\varphi_0=\hbar\mathbf k\cdot\mathbf u_0+c$, where $c$ is constant on each orbit. This step needs closed orbits: on them $\mathbf k$ returns to its starting value, so $\varphi_0$ is single-valued.

**Step 2: order of the terms.** The next correction $\varphi_1$ obeys $\Omega\varphi_1=-C\varphi_0$ to leading order. The orbit average of $C\varphi_0$ must vanish, which fixes $c$ up to conserved quantities. The premise here is that the orbit-averaged $C$ can be inverted apart from these. Then $c$ is of order $1/B$ like $\mathbf u_0$, and $\varphi_1$ is of order $1/B^2$.

**Step 3: Hall current.** The constant $c$ carries no in-plane current, because the in-plane velocity averages to zero over a closed orbit. For an electron pocket, use $(-\partial f_0/\partial\varepsilon)\mathbf v=-\nabla_{\mathbf k}f_0/\hbar$ and integrate by parts:

$$\mathbf J_e=e\int\!\frac{d^3k}{4\pi^3}\,(\nabla_{\mathbf k}f_0)\,(\mathbf k\cdot\mathbf u_0)=-en_e\mathbf u_0.$$

For a hole pocket, $\nabla_{\mathbf k}f_0=-\nabla_{\mathbf k}(1-f_0)$ gives $+en_h\mathbf u_0$. The sum is

$$\mathbf J=e(n_h-n_e)\,\frac{\mathbf E\times\mathbf B}{B^2}+O(B^{-2}).$$

The band shape has entered through the enclosed density alone, and $C$ has not entered.

**Step 4: dissipation.** Multiply the Boltzmann equation by $\varphi$ and integrate. The $\Omega$ term is a total derivative along closed orbits and vanishes:

$$\mathbf E\cdot\mathbf J=\int\!\frac{d^3k}{4\pi^3}\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\varphi\,C\varphi.$$

Since $\varphi$ is of order $1/B$, the right side is of order $B^{-2}$. Its coefficient is positive if $C$ damps $\varphi_0$.

**Step 5: inversion.** For $n_h\neq n_e$ the determinant of $\sigma$ tends to $e^2(n_h-n_e)^2/B^2$. Therefore $\rho_{xx}=\sigma_{yy}/\det\sigma$ tends to a constant, and $R_H\to1/[e(n_h-n_e)]$. For $n_h=n_e$ all of $\sigma$ is of order $B^{-2}$, with a positive definite symmetric part. It can be inverted, and $\rho_{xx}\propto B^2$.

### Clause by clause

| General statement | Two-drift model |
|---|---|
| common drift $\mathbf E\times\mathbf B/B^2$ | $w_e,w_h\to-i\mathcal E/B$ |
| $\sigma_{xy}\to e(n_h-n_e)/B$, $n_h\ne n_e$ | $d/B$, free of $\eta_e,\eta_h,\lambda$ |
| $\sigma_{xx}\propto B^{-2}$ | $G/B^2$, free of $\lambda$ |
| $\rho_{xx}$ saturates, $n_h\ne n_e$ | $\rho_\infty=G/d^2$ |
| $\rho_{xx}\propto B^2$, $n_h=n_e$ | $D_0/(a^2G)+B^2/G$ |

## 8. Exercise

*At which field does $R_H$ of crystal U vanish?*

By (3), $R_H=0$ requires $R_0+\beta/d=0$, that is

$$B=B_*\sqrt{-R_0d}.$$

With the assumed parameters this is 0.446 T. A zero of $R_H$ exists at finite $B>0$ when $R_0$ and $d$ have opposite signs.